Long-time Fano factor of capture counts for a two-state trap

A defect in the oxide of a small transistor exchanges single electrons with the channel. Each capture or emission makes the drain current jump between two levels, which gives a random telegraph signal. The problem asks how regular the captures are.

**Model.** The trap is either empty or filled. An empty trap captures an electron at the constant rate a = 1/tc, and a filled trap emits it at the constant rate b = 1/te. Both times are finite and positive. The rates do not depend on how long the trap has been in its state, so the dwell times are exponentially distributed with means tc (empty) and te (filled). Bias and temperature are fixed. The count N is the number of captures in a window of length t; emissions are not counted. Angle brackets denote averages over many windows, and the Fano factor is

F = Var N/⟨N⟩.

Independent events at a constant rate (a Poisson process) have F = 1. Strictly periodic events have F → 0 in a long window.

**Example.** An oxide trap near the Si/SiO2 interface of a small n-channel transistor at 300 K has tc = 30 ms and te = 10 ms. These are round values chosen for illustration. Captures are counted in windows of 10 s.

**(a) Find the occupation of the trap as a function of time, and the mean count in a window that starts in the stationary state.**

Let p(t) be the probability that the trap is empty. It loses probability by capture and gains it by emission:

dp/dt = −a p + b(1 − p) = b − s p, with s = a + b.

The constant solution is p = b/s. The deviation from it obeys d(p − b/s)/dt = −s(p − b/s), so

p(t) = b/s + [p(0) − b/s] e^(−st).

The trap forgets its starting state in the time 1/s = tc te/(tc + te), which is shorter than either dwell time.

Captures occur at the rate a p. In the stationary state this is

r = ab/s = (1/tc)(1/te) · tc te/(tc + te) = 1/(tc + te),

one capture per mean cycle, and therefore ⟨N⟩ = rt.

In the example the trap is filled for the fraction te/(tc + te) = 10/40 = 0.25 of the time. The capture rate is 1/(40 ms) = 25 per second, the mean count in 10 s is 250, and the relaxation time is 30 · 10/40 = 7.5 ms.

**(b) A capture has just taken place. At what rate do captures occur a time τ later?**

Just after a capture the trap is filled, so p(0) = 0 in the solution of part (a):

p(τ) = (b/s)(1 − e^(−sτ)).

The capture rate at that later time, whatever happened in between, is

h(τ) = a p(τ) = r(1 − e^(−sτ)).

It is zero at τ = 0, because a filled trap must emit before it can capture again, and it recovers to r within a few times 1/s. This dip after every capture spaces the captures more evenly than Poisson events.

**(c) Find F for a window of any length with a stationary start, and its long-time limit.**

The number N(N − 1) counts the ordered pairs of different captures in the window. Each pair of times t₁ < t₂ appears twice, once in each order. The probability of a capture in dt₁ and another in dt₂ is r dt₁ · h(t₂ − t₁) dt₂, so

⟨N(N − 1)⟩ = 2 ∫₀ᵗ dt₁ ∫ from t₁ to t of dt₂ r h(t₂ − t₁).

The integrand depends on τ = t₂ − t₁ alone. For a given τ the first capture can lie anywhere in an interval of length t − τ. Hence

⟨N(N − 1)⟩ = 2r² ∫₀ᵗ (t − τ)(1 − e^(−sτ)) dτ.

The first part is ∫₀ᵗ (t − τ) dτ = t²/2. The second is integrated by parts:

∫₀ᵗ (t − τ) e^(−sτ) dτ = [−(t − τ) e^(−sτ)/s]₀ᵗ − (1/s) ∫₀ᵗ e^(−sτ) dτ
= t/s − (1 − e^(−st))/s².

Therefore

⟨N(N − 1)⟩ = r²t² − 2r² [t/s − (1 − e^(−st))/s²].

Since ⟨N²⟩ = ⟨N(N − 1)⟩ + ⟨N⟩, the variance is

Var N = ⟨N(N − 1)⟩ + ⟨N⟩ − ⟨N⟩²
= rt − 2r² [t/s − (1 − e^(−st))/s²],

because the terms r²t² cancel. Division by ⟨N⟩ = rt gives

F(t) = 1 − (2r/s) [1 − (1 − e^(−st))/(st)].

For st ≪ 1 the square bracket is st/2 to leading order, so F ≈ 1 − rt. In so short a window a second capture is very unlikely even after a first one, because the trap must emit in between. The count is then almost always zero or one, and F is close to one although the captures are not a Poisson process. The quantity (1 − e^(−x))/x is the average of e^(−xu) over u from 0 to 1. It falls steadily with x, and so F(t) falls steadily with t. For st ≫ 1 the square bracket tends to 1. With

r/s = [1/(tc + te)] · [tc te/(tc + te)] = tc te/(tc + te)²

the limit is

F = 1 − 2 tc te/(tc + te)² = [(tc + te)² − 2 tc te]/(tc + te)²,

F = (tc² + te²)/(tc + te)².

In the example F = (900 + 100)/1600 = 0.625. For a 40 ms window st = 40/7.5 = 5.33, and F(t) = 1 − 0.375(1 − 0.187) = 0.695. The values for 5 ms and 400 ms are 0.899 and 0.632. These three values were also obtained from the full probability distribution of N, computed from the rate equations for each count and trap state, and they agree with the formula. In a 10 s window the excess over the limit is about 0.375/1333 = 0.0003, which is negligible. The standard deviation of the count is √(0.625 · 250) = 12.5, against 15.8 for a Poisson process with the same mean.

**(d) Show that the limit does not depend on the state of the trap when the window opens.**

For a general start, part (a) gives the capture rate

a p(t₁) = r + δ e^(−st₁), with δ = a[p(0) − b/s].

The mean count is its integral,

⟨N⟩ = rt + (δ/s)(1 − e^(−st)).

After a first capture at t₁ the later rate is still h, since the capture itself fixes the state. The pair average thus gains the term

2δ ∫₀ᵗ dt₁ e^(−st₁) ∫₀^(t−t₁) h(τ) dτ
= 2rδ ∫₀ᵗ dt₁ e^(−st₁) [(t − t₁) − (1 − e^(−s(t−t₁)))/s].

The three pieces of the last integral are, in order,

t/s − (1 − e^(−st))/s², −(1 − e^(−st))/s², and (t/s) e^(−st).

At long times the gain is therefore 2rδ(t/s − 2/s²). In the same limit ⟨N⟩² exceeds r²t² by 2rδt/s + (δ/s)², and ⟨N⟩ exceeds rt by δ/s. In the variance the terms proportional to t cancel:

change of Var N → δ/s − (δ/s)² − 4rδ/s².

This is a constant, while Var N itself grows as t, so F has the same limit for every start. In the example r/s = 0.1875. A trap that starts empty has p(0) = 1 and δ/s = 0.25 · 0.25 = 0.0625, which gives 0.0625 − 0.0039 − 0.0469 = 0.0117. A filled start has δ/s = −0.1875 and gives −0.082. Both are tiny beside the variance of 156 in a 10 s window.

**(e) Between which bounds does the long-time F lie? How does it depend on the energy of the trap level?**

Subtract one half:

F − 1/2 = [2tc² + 2te² − (tc + te)²]/[2(tc + te)²] = (tc − te)²/[2(tc + te)²] ≥ 0.

Part (c) also gives 1 − F = 2 tc te/(tc + te)², which is positive for finite positive times. Hence

1/2 ≤ F < 1.

The lower bound is reached for tc = te and for no other ratio. The upper bound is approached, but not reached, when one time is much longer than the other. The short dwell then takes up a negligible part of the cycle, each cycle is in effect one exponential waiting time, and the captures become a Poisson process. F is unchanged when tc and te are exchanged, so it cannot tell which of the two is the longer.

In thermal equilibrium with the channel electrons, the ratio of filled to empty probability is te/tc = exp(−Δ/kT). Here Δ is the height of the trap level above the Fermi level, with the numbers of filled and empty states absorbed in it: if the filled trap has g times as many states as the empty one, Δ is the bare height minus kT ln g. For g = 2 at 300 K that shift is 17.9 meV. With tc/te = exp(Δ/kT),

(tc − te)/(tc + te) = (e^(Δ/kT) − 1)/(e^(Δ/kT) + 1) = tanh(Δ/2kT),

F = 1/2 + (1/2) tanh²(Δ/2kT).

F is smallest where the effective level crosses the Fermi level. With kT = 25.85 meV, F is 0.50, 0.60, 0.78 and 0.96 for Δ = 0, 25, 50 and 100 meV. The example has Δ = 25.85 meV · ln 3 = 28.4 meV. A gate voltage that moves the level through the Fermi level should thus take F through a minimum of one half, as long as the trap exchanges electrons with one reservoir in equilibrium. A large drain bias can break that condition. It would spoil the link to Δ, but not the formula in tc and te.

**(f) Derive F from the statistics of whole cycles. What happens if a dwell consists of several steps?**

Open the window just after a capture. Any other start only changes the waiting time to the first capture, which is independent of the later cycles and has a bounded variance. It therefore changes Var N at long times only by a bounded amount, as part (d) showed in detail for the two-state trap, and the long-time F is the same. Let X₁, X₂, … be the successive times from one capture to the next. They are independent, with common mean μ and variance σ². Let K = N + 1 be the number of the cycle that is running at time t. That cycle ends at t + R, where R is the remaining time, so

Σ (Xₙ − μ) over n ≤ K = t + R − μK.

Whether cycle n is begun within the window is decided by the earlier cycles alone, and so it is independent of Xₙ. Each term on the left therefore averages to zero, and so does each product of two different terms, because the later cycle is independent of all that precedes it. What is left is

t + ⟨R⟩ = μ⟨K⟩, ⟨(t + R − μK)²⟩ = σ²⟨K⟩.

By the first relation, t + R − μK = (R − ⟨R⟩) − μ(K − ⟨K⟩). The variance of R stays bounded, since R is at most the sum of the few exponential steps still to come. The cross term then grows no faster than √t, and for long windows μ² Var K = σ²⟨K⟩ to leading order. As Var N = Var K and ⟨N⟩/⟨K⟩ → 1,

F = σ²/μ².

An exponential time has a variance equal to the square of its mean. For the two-state trap μ = tc + te and σ² = tc² + te², and the result of part (c) returns.

Now let the cycle consist of m one-way exponential steps with means tᵢ. Means and variances add, so

F = Σ tᵢ²/(Σ tᵢ)² ≥ 1/m.

The inequality holds because the mean of the squares is at least the square of the mean. The bound one half is thus the case m = 2. Suppose that the 30 ms capture consists of a 27 ms step followed by a hidden 3 ms relaxation. Then F = (729 + 9 + 100)/1600 = 0.524 instead of 0.625, although both mean dwell times are unchanged. If both dwells consist of two equal steps, F = (225 + 225 + 25 + 25)/1600 = 0.3125, well below one half. In a signal from one trap, a long-time F below one half is therefore evidence against simple two-state kinetics, once sampling and statistical error are excluded.

These results hold for one-way steps. A one-way cycle through three or more states violates detailed balance, so it needs a drive, such as a drain bias or a second reservoir. In equilibrium with one reservoir, as in part (e), hidden states cannot take F below one half. To see this, count captures and emissions together. This count differs from 2N by at most one, so its long-time Fano factor is 2F. Let k be the rate at which each state crosses between empty and filled. Detailed balance makes the state distribution just after a crossing proportional to k times the stationary probability. The pair correlation of the crossings is then the equilibrium autocorrelation of k, a sum of decaying exponentials with non-negative weights, so 2F ≥ 1. A sharper form of the same argument shows that in equilibrium F is at least the value (tc² + te²)/(tc + te)² computed from the mean dwell times: hidden states can then only raise F. A hidden state that the trap enters only now and then, and must leave before it can capture again, acts differently. If it is long-lived, its rare long pauses widen the spread of the cycle times, and F = σ²/μ² can rise above one even for a single isolated trap.

**(g) Several traps are active. When do the bounds survive?**

If the traps are independent, their mean counts add and so do their variances. With rates rᵢ and Fano factors Fᵢ, the count of all captures has

F_total = Σ rᵢFᵢ/Σ rᵢ.

This is a weighted average, so it also lies between one half and one. Add to the example a second trap with tc = te = 20 ms. It too captures 25 times per second and has F = 0.5. The total has F = (0.625 + 0.5)/2 = 0.5625.

Traps that influence each other are different. Let a slow neighbour with tc = te = 1000 ms halve the capture rate of our trap while it is filled, and let our trap do the same to the neighbour. Only the captures of our trap are counted. Its capture rate then switches between

r₀ = 1/(40 ms) = 25 per second and r₁ = 1/(60 ms + 10 ms) = 14.29 per second.

Our trap relaxes in less than 10 ms, so the neighbour sees its average occupation. The neighbour captures at (0.75 + 0.25/2) = 0.875 per second and emits at 1 per second. By part (a) it is filled for the fraction w = 0.875/1.875 = 0.467 of the time, and its occupation relaxes at the rate κ = 1.875 per second. The mean capture rate of our trap is 0.533 · 25 + 0.467 · 14.29 = 20.0 per second.

The variance has two parts. The first is the variance at a given neighbour history, the average of rF over the two neighbour states. The trap has F = 0.625 or F = (60² + 10²)/70² = 0.755, so this part contributes

(0.533 · 25 · 0.625 + 0.467 · 14.29 · 0.755)/20.0 = 0.668.

The second is the variance of the expected count ∫ r(t′) dt′. The rate has variance w(1 − w)(r₀ − r₁)² and correlations that decay as e^(−κτ). Integrated over both times, they give 2w(1 − w)(r₀ − r₁)² t/κ at long times. Divided by the mean count this is

2 · 0.467 · 0.533 · (10.71)²/(1.875 · 20.0) = 1.52.

The estimate is F ≈ 2.19. It treats our trap as settled at once after every jump of the neighbour, and lets the neighbour respond only to the average occupation of our trap. Both are good approximations when the neighbour is slow. The four-state rate equations, solved without this approximation, give 2.21. The upper bound fails because the slow changes of the capture rate produce long busy and quiet periods. A faster neighbour need not take F above one. The excess grows with the neighbour's dwell time, provided that the window remains much longer than 1/κ.

**(h) The count is made from a record sampled every 1 ms, in 100 windows whose temperatures differ slightly. What do these conditions do to the result?**

*Sampling.* A visit shorter than the sampling interval d can be missed. From one sample to the next, an empty trap is found filled with probability q = (a/s)(1 − e^(−sd)), and a filled one is found empty with probability q′ = (b/s)(1 − e^(−sd)). The observed dwells, in units of d, have geometric distributions with means 1/q and 1/q′ and variances 1/q² − 1/q and 1/q′² − 1/q′. The cycle formula of part (f) gives

F_sampled = (1/q² + 1/q′²)/(1/q + 1/q′)² − 1/(1/q + 1/q′).

Since 1/q and 1/q′ are in the ratio tc to te, the first term is the true F. The second is the number of captures seen per sample, here 0.0234. Hence F_sampled = 0.625 − 0.023 = 0.602. The true number of captures per sample is 0.025, so 6.4% of them are missed.

*Temperature.* Let both times vary as exp(E/kT) with a rough activation energy E = 0.5 eV. The relative change of the rate per kelvin is E/(kT²) = 0.5/(0.02585 · 300) = 0.0645. If half of the windows are 0.1 K too warm and half 0.1 K too cold, the mean count shifts by ±250 · 0.00645 = ±1.6. This adds 1.6² = 2.6 to the variance and 2.6/250 = 0.010 to F, which becomes 0.636. The addition is proportional to the window length, so very long windows call for a steadier temperature.

*Number of windows.* For nearly Gaussian counts, the variance estimated from M windows has the relative standard error √(2/(M − 1)). For M = 100 this is 14%, or 0.089 in F. A simulated record of 20000 windows gave F = 0.622. Divided into 200 groups of 100, it showed a scatter of 0.097, which is 9% above the estimate; the simulated scatter is itself uncertain by about 5%. For Poisson captures, with F = 1, the same formula gives a scatter of 0.14. The expected value 0.625 lies 0.375 below one, which is 2.6 times this scatter, so 100 windows, or 17 minutes of record, will usually show that the captures are not Poissonian.

*Real devices.* Telegraph signals in small Si/SiO2 transistors have dwell times spread over many decades, and these depend strongly on gate voltage and temperature. The millisecond values used here lie within that range. The assumptions most open to doubt are the absence of hidden states and the isolation of the trap. For the parameters chosen here, a one-way hidden step, which is possible only in a trap driven out of equilibrium, lowers F from 0.625 to 0.52, and a coupled slow neighbour raises it to 2.2 at long times (about 2.1 in 10 s windows, where κt ≈ 19), while sampling and temperature move it by about 0.02 and 0.01. The strength and slowness of the neighbour are illustrative choices, not measured values. A measured F between one half and one is thus compatible with a two-state trap but does not prove it. A stronger check compares F with the value computed from the mean dwell times of the same record. With 100 windows the statistical error of 0.089 is nearly as large as the shift of 0.10 caused by the hidden step, so several hundred windows are needed to detect that step reliably. The numerical output below lists the values used.

Values computed for the example and the checks

```
Mean capture time tc = 30 ms, emission time te = 10 ms
Window = 10 s, temperature = 300 K
Stationary filled probability = 0.2500
Capture rate = 25.00 per s
Mean count per window = 250.0
Relaxation time 1/(1/tc+1/te) = 7.50 ms
Fano factor, window 5 ms = 0.8987
Fano factor, window 40 ms = 0.6950
Fano factor, window 400 ms = 0.6320
Fano factor, window 10 s = 0.62528
Fano factor, long-time limit = 0.62500
Standard deviation of count in 10 s = 12.50
Poisson standard deviation in 10 s = 15.81
Variance shift at long time, empty start = 0.0117
Variance shift at long time, filled start = -0.0820
Level offset 0 meV: F = 0.5000
Level offset 25 meV: F = 0.6008
Level offset 50 meV: F = 0.7793
Level offset 100 meV: F = 0.9599
kT = 25.85 meV
Example's effective offset = 28.4 meV
Twofold degeneracy would shift it by 17.9 meV
Simulated F from 20000 windows = 0.622
Scatter of F from 100 windows, estimate = 0.089
Scatter of F from 100 windows, simulated = 0.097
Second independent trap: tc = te = 20 ms
F of all captures of both traps = 0.5625
Sampling interval = 1 ms
Captures seen per sample = 0.02341
Fraction of captures missed = 0.0638
F of the sampled record = 0.6016
F with capture = 27 ms + 3 ms steps = 0.5238
F with both dwells in two equal steps = 0.3125
Activation energy = 0.5 eV, spread = +-0.1 K
Relative rate change per kelvin = 0.0645 per K
F in 10 s windows with this spread = 0.6357
Slow neighbour: tc = te = 1000 ms, slowing factor 2
Capture rate, neighbour empty = 25.00 per s
Capture rate, neighbour filled = 14.29 per s
Estimate: own part 0.668 + modulation part 1.524
F with coupled slow neighbour = 2.207
```
